# Why Independent Speckles Give the Wrong Conductance Fluctuations of a Diffusive Wire: test program

```python
"""Conductance fluctuations of a diffusive wire: speckles are not independent.

Result under test (transmission T = sum of T_ab, conductance G = (2e^2/h) T):
    var T = (2/(15 beta)) * (1 - (1+6s)/(1+s)^6),   s = L/l,   s << N,
whereas independent speckles T_ab would give about 1/(1+s)^2.
N: channels; l: backscattering mean free path; beta = 1 with time reversal,
beta = 2 without.  T_k = sum of k-th powers of the transmission eigenvalues,
m_k = <T_k>/N at large N.  Pairs of speckles fall into three classes:
same speckle, one shared channel, no shared channel.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(2024)


def moments_formula(s):
    x = 1.0 + s
    m1 = 1/x
    m2 = 2/(3*x) + 1/(3*x**4)
    m3 = 8/(15*x) + 1/(3*x**4) - 1/(5*x**6) + 1/(3*x**7)
    return m1, m2, m3


def variance_formula(s, beta):
    return 2/(15*beta)*(1 - (1 + 6*s)/(1 + s)**6)


def mean_shift_formula(s):
    """Weak-localization shift of <T> for beta = 1."""
    return -(s/(1 + s))**3/3


def classes_exact(n, mean_t, mean_t_sq, mean_t2):
    """Variance carried by each pair class for isotropic (Haar) ends."""
    den = n**2*(n**2 - 1.0)**2
    p = ((n**2 + 1)*mean_t_sq - 2*n*mean_t2)/den
    q = ((n**2 + 1)*mean_t2 - 2*n*mean_t_sq)/den
    mu_sq = (mean_t/n**2)**2
    same = n**2*(2*p + 2*q - mu_sq)
    shared = 2*n**2*(n - 1)*(p + q - mu_sq)
    none = n**2*(n - 1)**2*(p - mu_sq)
    return np.array([same, shared, none])


def classes_large_n(s, beta):
    m1, m2, _ = moments_formula(s)
    v = variance_formula(s, beta)
    return np.array([m1**2, 2*m2 - 4*m1**2, v - 2*m2 + 3*m1**2])


def haar(count, n):
    z = rng.standard_normal((count, n, n)) + 1j*rng.standard_normal((count, n, n))
    q, r = np.linalg.qr(z)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q*(d/abs(d))[:, None, :]


# ---- test: rates of change when a thin slice is added ---------------------
def slice_rates(beta, n=4, eps=1e-3):
    """Average over slice reflections by an explicit sum over matrix elements."""
    smat = haar(1, 2*n)[0]
    if beta == 1:
        smat = smat.T @ smat
    t, r_right = smat[n:, :n], smat[n:, n:]
    one = np.eye(n)

    def observables(rho):
        a = np.linalg.solve(one - r_right @ rho, t)
        h = a.conj().T @ (one - rho.conj().T @ rho) @ a
        tau = np.linalg.eigvalsh(h)
        return np.array([tau.sum(), tau.sum()**2, (tau**2).sum(), (tau**3).sum()])

    start = observables(np.zeros((n, n)))
    rate = np.zeros(4)
    for i in range(n):
        for j in range(n):
            if beta == 1 and j < i:
                continue
            e = np.zeros((n, n), complex)
            e[i, j] = 1
            weight = 1/n
            if beta == 1:
                e[j, i] = 1
                weight = (2 if i == j else 1)/(n + 1)
            avg = sum(observables(eps*1j**k*e) for k in range(4))/4
            rate += weight*(avg - start)/eps**2
    return start, rate


tt, _, t2, t3 = slice_rates(2)[0]          # one draw only to show the layout
worst_rate = 0.0
for beta in (1, 2):
    start, rate = slice_rates(beta)
    tt, _, t2, t3 = start
    if beta == 2:
        derived = np.array([-tt**2, -2*tt**3 + 2*(t2 - t3), 2*tt**2 - 4*tt*t2,
                            6*tt*t2 - 6*tt*t3 - 3*t2**2])/4
    else:
        derived = np.array([-tt**2 - t2, -2*tt**3 - 2*tt*t2 + 4*(t2 - t3)])/5
    error = np.max(abs(rate[:len(derived)] - derived))
    worst_rate = max(worst_rate, error)
assert worst_rate < 1e-3


# ---- test: closed forms against numerical integration ---------------------
def flow(s, y):
    m1, m2, m3, v1, v2, shift = y
    return [-m1**2, 2*m1**2 - 4*m1*m2, 6*m1*m2 - 6*m1*m3 - 3*m2**2,
            -4*m1*v1 + 4*(m2 - m3), -4*m1*v2 + 2*(m2 - m3),
            -2*m1*shift + m1**2 - m2]


s_check = np.array([0.5, 2.0, 6.0, 50.0, 200.0])
sol = solve_ivp(flow, (0, 200), [1, 1, 1, 0, 0, 0], t_eval=s_check,
                method="DOP853", rtol=1e-10, atol=1e-13)
closed = np.array([*moments_formula(s_check), variance_formula(s_check, 1),
                   variance_formula(s_check, 2), mean_shift_formula(s_check)])
worst_flow = np.max(abs(sol.y - closed))
assert worst_flow < 1e-6

# ---- worked example: GaAs electron-gas wire, rough typical values ---------
density = 7e15            # 1/m^2
mobility = 0.8            # m^2/(V s)
width, length = 460e-9, 1000e-9
temperature = 0.020
mass = 0.067*const.m_e
rashba = 0.3e-3*const.e*1e-9   # J m, rough size for GaAs
k_f = np.sqrt(2*np.pi*density)
n_ch = int(k_f*width/np.pi)
l_tr = const.hbar*k_f*mobility/const.e
l_back = np.pi/2*l_tr
s_wire = length/l_back
g_unit = 2*const.e**2/const.h*1e6      # microsiemens


# ---- independent wire model: random potential sheets and free phases ------
def simulate(beta, n_sheets, n_samples=1200, chunk=100):
    """Transfer-matrix wire; returns raw and end-mixed speckles and T_2."""
    n = n_ch
    ds = s_wire/n_sheets
    # this strength gives each sheet classical resistance ds at large N
    strength = np.sqrt(ds*(1 + ds)/(n + 1 if beta == 1 else n))
    raw, mixed, second = [], [], []
    for _ in range(n_samples//chunk):
        up = np.zeros((chunk, n, n), complex)
        low = np.tile(np.eye(n, dtype=complex), (chunk, 1, 1))
        for _ in range(n_sheets):
            a = rng.standard_normal((chunk, n, n))
            if beta == 1:
                pot = (a + a.transpose(0, 2, 1))/np.sqrt(2)
            else:
                a = a + 1j*rng.standard_normal((chunk, n, n))
                pot = (a + a.conj().transpose(0, 2, 1))/2
            kick = 1j*strength*(pot @ (up + low))
            up -= kick
            low += kick
            phase = np.exp(2j*np.pi*rng.random((chunk, n, 1)))
            up *= phase
            low *= phase.conj()
        t = np.linalg.inv(low)
        raw.append(abs(t)**2)
        mixed.append(abs(haar(chunk, n) @ t @ haar(chunk, n))**2)
        tt_dag = t @ t.conj().transpose(0, 2, 1)
        second.append((abs(tt_dag)**2).sum(axis=(1, 2)))
    return np.concatenate(raw), np.concatenate(mixed), np.concatenate(second)


def classes_measured(speckle):
    same = speckle.var(axis=0, ddof=1).sum()
    rows = speckle.sum(axis=2).var(axis=0, ddof=1).sum()
    cols = speckle.sum(axis=1).var(axis=0, ddof=1).sum()
    total = speckle.sum(axis=(1, 2)).var(ddof=1)
    shared = rows + cols - 2*same
    return np.array([same, shared, total - same - shared])


results = {}
for beta in (1, 2):
    raw, mixed, second = simulate(beta, 30)
    total = mixed.sum(axis=(1, 2))
    assert np.allclose(total, raw.sum(axis=(1, 2)))
    measured = classes_measured(mixed)
    predicted = classes_exact(n_ch, total.mean(), (total**2).mean(), second.mean())
    flat = mixed.reshape(len(mixed), -1)
    shuffled = rng.permuted(flat, axis=0).sum(axis=1).var(ddof=1)
    var = total.var(ddof=1)
    mean_theory = n_ch/(1 + s_wire) + (mean_shift_formula(s_wire) if beta == 1 else 0)
    results[beta] = dict(mean=total.mean(), mean_theory=mean_theory, var=var,
                         err=var*np.sqrt(2/(len(total) - 1)), measured=measured,
                         predicted=predicted, shuffled=shuffled,
                         raw=classes_measured(raw), m2=second.mean()/n_ch)
    # sampling error of a variance from 1200 wires is 4 percent (one sigma)
    assert abs(total.mean()/mean_theory - 1) < 0.03
    assert abs(var/variance_formula(s_wire, beta) - 1) < 0.16
    assert abs(measured[0]/predicted[0] - 1) < 0.04
    assert abs(measured[1]/predicted[1] - 1) < 0.10
    assert abs(shuffled/measured[0] - 1) < 0.16
    assert shuffled < 0.6*var
assert abs(results[2]["m2"]/moments_formula(s_wire)[1] - 1) < 0.05
assert 1.6 < results[1]["var"]/results[2]["var"] < 2.4
coarse = simulate(1, 15)[0].sum(axis=(1, 2))

# ---- test: large-N class formulas against the exact finite-N ones ---------
n_big, s_big = 1e5, 100.0
m1, m2, _ = moments_formula(s_big)
v_big = variance_formula(s_big, 1)
exact_big = classes_exact(n_big, n_big*m1, (n_big*m1)**2 + v_big, n_big*m2)
assert np.max(abs(exact_big - classes_large_n(s_big, 1))) < 1e-3
pairs = np.array([n_big**2, 2*n_big**2*(n_big - 1), n_big**2*(n_big - 1)**2])
relative = exact_big/pairs/(m1/n_big)**2

# ---- sizes of neglected effects -------------------------------------------
v_f = const.hbar*k_f/mass
diff = v_f*l_tr/2
kt = const.k*temperature
e_thouless = const.hbar*diff/length**2
sigma_line = density*const.e*mobility*width
l_phi = (const.hbar**2*diff*sigma_line/(2*const.e**2*kt))**(1/3)
l_spin = const.hbar**2/(2*mass*rashba)
b_break = const.h/const.e/(length*width)

print(f"largest error of slice rates: {worst_rate:.1e}")
print(f"largest error of closed forms: {worst_flow:.1e}")
print("GaAs wire, rough typical inputs:")
print(f"density {density*1e-4:.1e} cm^-2, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"width {width*1e9:.0f} nm, length {length*1e9:.0f} nm, T {temperature*1e3:.0f} mK")
print(f"Fermi wave number {k_f*1e-9:.4f} 1/nm, channels N = {n_ch}")
print(f"transport mean free path {l_tr*1e9:.1f} nm")
print(f"backscattering mean free path l {l_back*1e9:.1f} nm")
print(f"s = L/l = {s_wire:.3f}, x = 1+s = {1+s_wire:.3f}")
print(f"2e^2/h = {g_unit:.3f} uS")
mean1 = results[1]["mean_theory"]
naive = 1/(1 + s_wire)**2
true = variance_formula(s_wire, 1)
print(f"classical N/x = {n_ch/(1+s_wire):.3f}, shift {mean_shift_formula(s_wire):.3f}")
print(f"mean conductance, beta=1: {mean1*g_unit:.1f} uS")
print(f"var T: naive 1/x^2 {naive:.4f}, formula beta=1 {true:.4f}")
print(f"rms G: naive {g_unit*naive**.5:.2f} uS, formula {g_unit*true**.5:.2f} uS")
print("simulated wires (1200 each, 30 sheets):")
for beta in (1, 2):
    r = results[beta]
    print(f"beta={beta}: mean T {r['mean']:.3f}, theory {r['mean_theory']:.3f}")
    print(f"  var T {r['var']:.4f} +- {r['err']:.4f}, "
          f"theory {variance_formula(s_wire, beta):.4f}")
    print(f"  var T after permuting speckles {r['shuffled']:.4f}")
    for label, key in (("measured ", "measured"), ("Haar rule", "predicted"),
                       ("unmixed  ", "raw")):
        a, b, c = r[key]
        print(f"  {label} same {a:.4f}, one shared {b:.4f}, none {c:.4f}")
print(f"m2, beta=2: simulated {results[2]['m2']:.4f}, "
      f"formula {moments_formula(s_wire)[1]:.4f}")
print(f"15 sheets, beta=1: mean T {coarse.mean():.3f}, var T {coarse.var(ddof=1):.4f}")
print(f"shift 15 to 30 sheets: mean {results[1]['mean']-coarse.mean():+.3f}, "
      f"var {results[1]['var']-coarse.var(ddof=1):+.4f}")
print("large N, beta=1: L/l, same, one shared, none, total")
for s in (10.0, 100.0, 1000.0):
    a, b, c = classes_large_n(s, 1)
    print(f"  {s:6.0f} {a:.3e} {b:.5f} {c:.5f} {variance_formula(s, 1):.5f}")
print(f"N=1e5, L/l=100: mean T {n_big*m1:.1f}; relative covariances:")
print(f"  same {relative[0]:.4f}, one shared {relative[1]:.2e}, none {relative[2]:.2e}")
print("neglected effects in the GaAs wire:")
print(f"diffusion constant {diff*1e4:.1f} cm2/s")
print(f"thermal energy {kt/const.e*1e6:.2f} ueV, "
      f"hbar D/L^2 {e_thouless/const.e*1e6:.2f} ueV")
print(f"ratio of these energies {kt/e_thouless:.3f}")
print(f"voltage-noise dephasing length {l_phi*1e9:.0f} nm, "
      f"(L/L_phi)^3 = {(length/l_phi)**3:.3f}")
print(f"lowest transverse mode weight {1/(1+(length/width)**2)**2:.3f}")
print(f"spin precession length {l_spin*1e9:.0f} nm "
      f"(Rashba {rashba/const.e*1e12:.2f} meV nm, rough)")
print(f"field of one flux quantum h/e in the wire {b_break*1e3:.2f} mT")
print("no test failed")
```

Output:

```
largest error of slice rates: 8.7e-07
largest error of closed forms: 3.6e-12
GaAs wire, rough typical inputs:
density 7.0e+11 cm^-2, mobility 8000 cm2/Vs
width 460 nm, length 1000 nm, T 20 mK
Fermi wave number 0.2097 1/nm, channels N = 30
transport mean free path 110.4 nm
backscattering mean free path l 173.5 nm
s = L/l = 5.765, x = 1+s = 6.765
2e^2/h = 77.481 uS
classical N/x = 4.435, shift -0.206
mean conductance, beta=1: 327.6 uS
var T: naive 1/x^2 0.0219, formula beta=1 0.1333
rms G: naive 11.45 uS, formula 28.29 uS
simulated wires (1200 each, 30 sheets):
beta=1: mean T 4.231, theory 4.228
  var T 0.1271 +- 0.0052, theory 0.1333
  var T after permuting speckles 0.0223
  measured  same 0.0234, one shared 0.1015, none 0.0022
  Haar rule same 0.0233, one shared 0.1000, none 0.0037
  unmixed   same 0.0237, one shared 0.1050, none -0.0016
beta=2: mean T 4.430, theory 4.435
  var T 0.0668 +- 0.0027, theory 0.0666
  var T after permuting speckles 0.0262
  measured  same 0.0252, one shared 0.1013, none -0.0597
  Haar rule same 0.0253, one shared 0.1020, none -0.0606
  unmixed   same 0.0253, one shared 0.1013, none -0.0598
m2, beta=2: simulated 0.0985, formula 0.0987
15 sheets, beta=1: mean T 4.249, var T 0.1325
shift 15 to 30 sheets: mean -0.019, var -0.0054
large N, beta=1: L/l, same, one shared, none, total
      10 8.264e-03 0.08820 0.03686 0.13333
     100 9.803e-05 0.01281 0.12043 0.13333
    1000 9.980e-07 0.00133 0.13200 0.13333
N=1e5, L/l=100: mean T 990.1; relative covariances:
  same 1.0013, one shared 6.53e-04, none 1.23e-07
neglected effects in the GaAs wire:
diffusion constant 200.1 cm2/s
thermal energy 1.72 ueV, hbar D/L^2 13.17 ueV
ratio of these energies 0.131
voltage-noise dephasing length 1864 nm, (L/L_phi)^3 = 0.154
lowest transverse mode weight 0.031
spin precession length 1896 nm (Rashba 0.30 meV nm, rough)
field of one flux quantum h/e in the wire 8.99 mT
no test failed
```
